# Shooting a Diode-Law Top Contact to Its Hyperbolic-Cotangent Limit: verification in Python

```python
"""
Top contact on a conducting sheet with a diode law for the vertical current.

Result under test: with u = metal potential minus sheet electrochemical
potential and K = sheet current per width,
    dK/dx = J0*(exp(q u/kT) - 1),  du/dx = Rs*K,  K(0) = 0,  u(L) = V,
the resistance V/K(L) tends for small V to sqrt(Rs*rho_c)*coth(L/LT),
    rho_c = kT/(q J0),  LT = sqrt(rho_c/Rs).
Scaled symbols: v = q u/kT, s = x/LT, ell = L/LT, i = dv/ds,
v0 = v at the closed end, v1 = v at the channel edge.
All quantities are in SI units unless a name or label says otherwise.
"""
import math
import numpy as np
from scipy.constants import k, e, h, hbar, m_e, epsilon_0, pi
from scipy.integrate import solve_ivp, solve_bvp, quad, simpson
from scipy.linalg import solve_banded


def integrate(v0, ell, cap, points=None):
    """Integrate v, i and their derivatives with respect to v0."""
    def rhs(s, y):
        v, i, w, z = y
        if v > cap:                      # diode current frozen above cap
            return [i, math.expm1(cap), z, 0.0]
        return [i, math.expm1(v), z, math.exp(v) * w]
    small = 1e-12
    sol = solve_ivp(rhs, (0.0, ell), [v0, 0.0, 1.0, 0.0], method="DOP853",
                    rtol=1e-12, t_eval=points,
                    atol=[small * abs(v0), small * abs(v0), small, small])
    assert sol.success
    return sol.y


def log_cosh(x):
    return x + math.log1p(math.exp(-2 * x)) - math.log(2)


def bracket(v1, ell):
    """Bounds on ln|v0| from two linear comparison contacts."""
    kappa = math.sqrt(math.expm1(v1) / v1)
    a = math.log(abs(v1))
    return sorted([a - log_cosh(ell), a - log_cosh(kappa * ell)])


def shoot(v1, ell):
    """Return v0, scaled edge current and number of trial integrations."""
    low, high = bracket(v1, ell)
    cap = max(v1, 0.0) + 1.0
    eta = 0.5 * (low + high)
    for count in range(1, 101):
        v0 = math.copysign(math.exp(eta), v1)
        v, i, w, z = integrate(v0, ell, cap)[:, -1]
        residual = math.log(v / v1)
        if abs(residual) < 1e-10:
            return v0, i, count
        if residual > 0:
            high = eta
        else:
            low = eta
        eta -= residual * v / (v0 * w)
        if not low < eta < high:
            eta = 0.5 * (low + high)
    raise RuntimeError("shooting did not converge")


def exp_remainder(d):
    """exp(d) - 1 - d without cancellation."""
    if abs(d) < 1e-2:
        return d*d/2 * (1 + d/3 * (1 + d/4 * (1 + d/5 * (1 + d/6))))
    return math.expm1(d) - d


def half_slope_squared(v0, d):
    """First integral: i^2/2 at v = v0 + d."""
    return math.expm1(v0) * math.expm1(d) + exp_remainder(d)


def length_from_integral(v0, v1):
    """Scaled distance from v0 to v1, with v = v0*cosh(theta)."""
    def integrand(theta):
        d = 2 * v0 * math.sinh(theta / 2)**2
        return abs(v0) * math.sinh(theta) / math.sqrt(
            2 * half_slope_squared(v0, d))
    return quad(integrand, 0, math.acosh(v1 / v0),
                epsabs=1e-11, epsrel=1e-10, limit=300)[0]


# ---------------- example parameters ----------------
T = 300.0
Rs = 2.0e4                # ohm per square
J0 = 2.5e3 * 1e4          # A/m^2
mobility = 30e-4          # m^2/(V s)
Vt = k * T / e
rho_c = Vt / J0
LT = math.sqrt(rho_c / Rs)
K_unit = Vt / (Rs * LT)   # A/m for scaled current one
L_main = 500e-9
ell_main = L_main / LT
V_max = 0.1
v_max = V_max / Vt


def ladder(V, L, cells=3000):
    """Discrete network of diodes and resistors; returns K(L), u(0)."""
    step = L / cells
    x = np.linspace(0, L, cells + 1)
    u = V * np.cosh(x / LT) / np.cosh(L / LT)
    weight = np.full(cells, Rs * step**2)
    weight[0] /= 2
    for _ in range(25):
        J = J0 * np.expm1(u[:-1] / Vt)
        dJ = J0 / Vt * np.exp(u[:-1] / Vt)
        F = u[1:] - u[:-1] - weight * J
        F[1:] -= u[1:-1] - u[:-2]
        bands = np.ones((3, cells))
        bands[1] = -2 - weight * dJ
        bands[1, 0] += 1
        u[:-1] -= solve_banded((1, 1), bands, F)
    edge = J0 * math.expm1(V / Vt) * step / 2
    return (u[-1] - u[-2]) / (Rs * step) + edge, u[0]


# ---------------- tests of the shooting solution ----------------
for v1, ell in [(v_max, ell_main), (-v_max, ell_main), (8.0, 1.0),
                (-20.0, 3.0), (0.5, 6.0), (2.0, 0.3)]:
    v0, i, _ = shoot(v1, ell)
    assert abs(length_from_integral(v0, v1) / ell - 1) < 1e-6
    slope = math.sqrt(2 * half_slope_squared(v0, v1 - v0))
    assert abs(abs(i) / slope - 1) < 1e-6

ladder_error = 0.0
for V, L in [(0.1, L_main), (-0.1, L_main), (0.025, L_main), (0.1, 50e-9)]:
    K_ladder, u_far = ladder(V, L)
    v0, i, _ = shoot(V / Vt, L / LT)
    ladder_error = max(ladder_error, abs(K_ladder / (i * K_unit) - 1))
    low, high = bracket(V / Vt, L / LT)
    assert low < math.log(abs(u_far) / Vt) < high
assert ladder_error < 2e-5        # second-order error of the finite cells

# sensitivity used by the Newton step, against differences of trial runs
v0_main, i_main, trials = shoot(v_max, ell_main)
dv = 1e-4 * v0_main
plus = integrate(v0_main + dv, ell_main, v_max + 1)[0, -1]
minus = integrate(v0_main - dv, ell_main, v_max + 1)[0, -1]
w_end = integrate(v0_main, ell_main, v_max + 1)[2, -1]
assert abs((plus - minus) / (2 * dv) / w_end - 1) < 1e-5 and w_end > 1

# a trial start at the upper bound diverges inside the contact
v0_upper = v_max / math.cosh(ell_main)
blow_up = length_from_integral(v0_upper, 60.0)
assert blow_up < ell_main

# small-bias law and its first correction
coth_error = 0.0
for ell in (0.1, 0.5, 1.0, 3.0, 8.0):
    tiny = 1e-3
    mean_R = 0.5 * (tiny / shoot(tiny, ell)[1] - tiny / shoot(-tiny, ell)[1])
    coth_error = max(coth_error, abs(mean_R * math.tanh(ell) - 1))
assert coth_error < 1e-6
for ell in (0.3, 1.0, 3.0):
    b = 0.01
    even = (shoot(b, ell)[1] + shoot(-b, ell)[1]) / (2*b*b*math.tanh(ell))
    predicted = 1/6 + 1 / (3 * math.cosh(ell)**2)
    assert abs(even / predicted - 1) < 5e-4   # next order is b^2

# long contact and reverse saturation
for v1 in (v_max, -v_max):
    exact_long = math.copysign(math.sqrt(2 * exp_remainder(v1)), v1)
    assert abs(shoot(v1, 12.0)[1] / exact_long - 1) < 1e-6
assert abs(-shoot(-30.0, ell_main)[1] / ell_main - 1) < 1e-8

# dissipated power equals edge current times edge voltage
grid = np.linspace(0, ell_main, 2001)
profile = integrate(v0_main, ell_main, v_max + 1, grid)
power = simpson(profile[0] * np.expm1(profile[0]) + profile[1]**2, x=grid)
assert abs(power / (v_max * i_main) - 1) < 1e-6


def extended_current(v1, ideality, density_gain):
    """Collocation solution with voltage-dependent barrier and density."""
    start = shoot(v1, ell_main)[0]
    mesh = np.linspace(0, ell_main, 301)
    guess = integrate(start, ell_main, max(v1, 0) + 1, mesh)[:2]

    def rhs(s, y):
        return np.vstack([y[1] / (1 + density_gain * y[0]),
                          -np.exp(y[0] / ideality) * np.expm1(-y[0])])
    sol = solve_bvp(rhs, lambda a, b: np.array([a[1], b[0] - v1]),
                    mesh, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return sol.y[1, -1]


# ---------------- size of neglected effects ----------------
n_sheet = 1 / (e * mobility * Rs)
mass = 0.5 * m_e
dos = 4 * mass / (2 * pi * hbar**2)        # two spins, two valleys
filling = n_sheet / (dos * k * T)
C_quantum = e**2 * dos * (-math.expm1(-filling))
gap = 0.5e-9
C_gap = epsilon_0 / gap
C_total = 1 / (1 / C_gap + 1 / C_quantum)
gain = C_total * Vt / (e * n_sheet)
ideality = 1.1
changes = []
for v1 in (v_max, -v_max):
    base = shoot(v1, ell_main)[1]
    assert abs(extended_current(v1, 1.0, 0.0) / base - 1) < 1e-5
    changes.append((100 * (extended_current(v1, ideality, 0) / base - 1),
                    100 * (extended_current(v1, 1.0, gain) / base - 1)))
richardson = 4 * pi * e * mass * k**2 / h**3
barrier = Vt * math.log(richardson * T**2 / J0)
K_main = i_main * K_unit
oxide, kappa_oxide = 90e-9, 1.4
heat_mean = K_main * V_max / L_main * oxide / kappa_oxide
heat_edge = (J0 * math.expm1(v_max) * V_max + Rs * K_main**2) \
    * oxide / kappa_oxide
J0_rise = 100 * (2 + barrier / Vt) * heat_mean / T
free_path = hbar * math.sqrt(pi * n_sheet) * mobility / e
edge_field = Rs * K_main
metal_sheet = 2.4e-8 / 50e-9

# ---------------- output ----------------
print(f"temperature {T:.0f} K, kT/q = {Vt*1e3:.3f} mV")
print(f"sheet resistance = {Rs/1e3:.1f} kohm/sq")
print(f"J0 = {J0/1e4:.0f} A/cm2, rho_c = {rho_c*1e4:.4e} ohm cm2")
print(f"transfer length LT = {LT*1e9:.2f} nm")
print(f"sqrt(Rs rho_c) = {Rs*LT*1e6:.1f} ohm um")
print(f"current unit kT/(q Rs LT) = {K_unit:.4f} uA/um")
print("resistance in ohm um: L(nm), L/LT, coth law, +1 mV, -1 mV, mean")
for L_nm in (50, 100, 200, 500, 1000):
    ell = L_nm * 1e-9 / LT
    b = 1e-3 / Vt
    Rp = Rs * LT * 1e6 * b / shoot(b, ell)[1]
    Rm = -Rs * LT * 1e6 * b / shoot(-b, ell)[1]
    law = Rs * LT * 1e6 / math.tanh(ell)
    print(f"{L_nm:5d} {ell:.4f} {law:.1f} {Rp:.1f} {Rm:.1f} {(Rp+Rm)/2:.1f}")
print("L = 500 nm: V(mV), u(0)(mV), K(uA/um), V/K(ohm um), K/J(V)(nm)")
for V in (-0.1, -0.05, -0.01, 0.01, 0.05, 0.1):
    v0, i, _ = shoot(V / Vt, ell_main)
    K = i * K_unit
    spread = K / (J0 * math.expm1(V / Vt)) * 1e9
    print(f"{V*1e3:6.0f} {v0*Vt*1e3:.3f} {K:.3f} {V/K*1e6:.1f} {spread:.1f}")
print(f"small-bias K/J = LT tanh(L/LT) = {LT*math.tanh(ell_main)*1e9:.1f} nm")
print(f"reverse limit J0 L = {J0*L_main:.3f} uA/um")
low, high = bracket(v_max, ell_main)
print(f"+100 mV bracket for u(0): {math.exp(low)*Vt*1e3:.4f} to "
      f"{math.exp(high)*Vt*1e3:.3f} mV")
print(f"+100 mV trial integrations = {trials}")
print(f"start at upper bound diverges after {blow_up*LT*1e9:.1f} nm")
print(f"largest relative error, ladder vs shooting = {ladder_error:.1e}")
print(f"largest relative error, coth law, mean R at v1 = +/-0.001: {coth_error:.1e}")
print(f"sheet density = {n_sheet/1e4:.3e} cm-2, mobility 30 cm2/Vs")
print(f"mass {mass/m_e:.1f} m_e, n/(DOS kT) = {filling:.3f}")
print(f"gap {gap*1e9:.1f} nm: C_gap = {C_gap*100:.3f} uF/cm2, "
      f"C_quantum = {C_quantum*100:.1f} uF/cm2")
print(f"density change at 100 mV = {100*gain*v_max:.2f} %")
for name, pair in zip(("+100 mV", "-100 mV"), changes):
    print(f"{name} current change: ideality {ideality}: {pair[0]:.1f} %, "
          f"sheet density: {pair[1]:.2f} %")
print(f"barrier implied by bulk emission law = {barrier:.3f} eV")
print(f"oxide {oxide*1e9:.0f} nm, {kappa_oxide} W/(m K), electrical power and oxide only: mean heating "
      f"{heat_mean:.2f} K, edge without spreading {heat_edge:.2f} K")
print(f"J0 rise from mean heating = {J0_rise:.1f} %")
print(f"mean free path (degenerate estimate) = {free_path*1e9:.2f} nm")
print(f"edge field = {edge_field*1e-8:.4f} MV/cm, drift velocity = "
      f"{mobility*edge_field*100:.2e} cm/s")
print(f"metal/sheet resistance ratio = {metal_sheet/Rs:.1e}")
print("no test failed")
```

Printed output:

```
temperature 300 K, kT/q = 25.852 mV
sheet resistance = 20.0 kohm/sq
J0 = 2500 A/cm2, rho_c = 1.0341e-05 ohm cm2
transfer length LT = 227.39 nm
sqrt(Rs rho_c) = 4547.7 ohm um
current unit kT/(q Rs LT) = 5.6846 uA/um
resistance in ohm um: L(nm), L/LT, coth law, +1 mV, -1 mV, mean
   50 0.2199 21013.9 20622.7 21410.2 21016.5
  100 0.4398 10999.0 10811.9 11188.8 11000.4
  200 0.8796 6439.7 6357.1 6523.4 6440.3
  500 2.1989 4661.0 4628.1 4694.0 4661.1
 1000 4.3978 4549.1 4519.7 4578.4 4549.1
L = 500 nm: V(mV), u(0)(mV), K(uA/um), V/K(ohm um), K/J(V)(nm)
  -100 -45.637 -11.234 8901.7 458.9
   -50 -15.904 -7.723 6474.0 361.1
   -10 -2.357 -2.002 4995.6 249.6
    10 2.040 2.306 4336.6 195.3
    50 7.737 15.945 3135.7 107.8
   100 11.276 52.641 1899.7 44.9
small-bias K/J = LT tanh(L/LT) = 221.9 nm
reverse limit J0 L = 12.500 uA/um
+100 mV bracket for u(0): 0.0949 to 21.915 mV
+100 mV trial integrations = 7
start at upper bound diverges after 390.2 nm
largest relative error, ladder vs shooting = 2.7e-06
largest relative error, coth law, mean R at v1 = +/-0.001: 8.3e-08
sheet density = 1.040e+13 cm-2, mobility 30 cm2/Vs
mass 0.5 m_e, n/(DOS kT) = 0.963
gap 0.5 nm: C_gap = 1.771 uF/cm2, C_quantum = 41.4 uF/cm2
density change at 100 mV = 10.19 %
+100 mV current change: ideality 1.1: -12.9 %, sheet density: 3.93 %
-100 mV current change: ideality 1.1: 19.6 %, sheet density: -1.30 %
barrier implied by bulk emission law = 0.199 eV
oxide 90 nm, 1.4 W/(m K), electrical power and oxide only: mean heating 0.68 K, edge without spreading 11.09 K
J0 rise from mean heating = 2.2 %
mean free path (degenerate estimate) = 1.13 nm
edge field = 0.0105 MV/cm, drift velocity = 3.16e+05 cm/s
metal/sheet resistance ratio = 2.4e-05
no test failed
```
